\section{Symmetry blocks and spin multiplets in matrix product states}

\subsection{Premises and conventions}

Let $K$ orthonormal spatial orbitals be placed in a fixed order $k=1,\dots,K$. Orbital $k$ has four states $|x_k\rangle$: the empty state $|0\rangle$, the singly occupied states $|{\uparrow}\rangle$ and $|{\downarrow}\rangle$, and $|2\rangle=a^\dagger_{k\uparrow}a^\dagger_{k\downarrow}|0\rangle$. In a determinant $|x_1\dots x_K\rangle$ the creation operators stand in order of increasing $k$ from left to right, which identifies the Fock space with the tensor product of the orbital spaces. Bond $k$ separates a left block (orbitals $1,\dots,k$) from a right block (the remaining orbitals). An operator that is even in the fermion operators of one block commutes with the creation operators of the other, so it acts on its own factor without an additional sign. All block operators used below are of this kind.

Spin is measured in units of $\hbar$, with
\begin{equation}
\hat S^z=\frac12\sum_k(\hat n_{k\uparrow}-\hat n_{k\downarrow}),\qquad
\hat S^+=\hat S^x+i\hat S^y=\sum_k a^\dagger_{k\uparrow}a_{k\downarrow},
\end{equation}
and $\hat S^-=(\hat S^+)^\dagger$. Restricting the sums to one block gives $\hat{\mathbf S}_L$ and $\hat{\mathbf S}_R$. Multiplets and Clebsch--Gordan coefficients follow the Condon--Shortley convention,
\begin{equation}
\begin{aligned}
\hat S^+|S,M\rangle&=f(S,M)\,|S,M+1\rangle,\\
\hat S^-|S,M+1\rangle&=f(S,M)\,|S,M\rangle,\\
f(S,M)&=\sqrt{S(S+1)-M(M+1)} .
\end{aligned}
\label{eq:ladder}
\end{equation}
On one orbital, $|0\rangle$ and $|2\rangle$ are singlets and the two singly occupied states form a doublet.

The point group $G$ is taken to be $D_{2h}$ or one of its subgroups, so that its irreducible representations are one-dimensional with characters $\chi(g)=\pm1$. Each orbital is required to belong to one representation $\Gamma_k$. An operation $g$ then multiplies a determinant by $\prod_k\chi_{\Gamma_k}(g)^{n_k}$, where $n_k$ is the occupation. Every determinant of any set of orbitals therefore carries a label $q=(N,M,\Gamma)$, made of its particle number, spin projection and representation. The labels of two disjoint sets of orbitals fuse as
\begin{equation}
q\oplus q'=(N+N',\,M+M',\,\Gamma\otimes\Gamma').
\label{eq:fusion}
\end{equation}
With $\Gamma_0$ the totally symmetric representation, the four states of orbital $k$ have the labels $(0,0,\Gamma_0)$, $(1,\pm\frac12,\Gamma_k)$ and $(2,0,\Gamma_0)$. States with different labels are orthogonal, because they differ in an eigenvalue of one of the Hermitian operators $\hat N$, $\hat S^z$ or $\hat g$.

Two premises are made about the normalised state $|\Psi\rangle$:
\begin{itemize}
\item[(P1)] it has a definite label $Q=(N_{\rm tot},M_{\rm tot},\Gamma_{\rm tot})$;
\item[(P2)] it is a singlet, $\hat{\mathbf S}^2|\Psi\rangle=0$.
\end{itemize}
A spin-free electronic Hamiltonian that is invariant under $G$ commutes with $\hat N$, $\hat{\mathbf S}$ and every $\hat g$, so its eigenstates can be chosen to satisfy (P1) and to have a definite total spin. Section~\ref{sec:abelian} uses (P1); the later sections use both premises.

A matrix product state (MPS) with open ends is an expansion
\begin{equation}
|\Psi\rangle=\sum_{x_1,\dots,x_K}A^{[1]x_1}A^{[2]x_2}\cdots A^{[K]x_K}\,|x_1\dots x_K\rangle ,
\label{eq:mps}
\end{equation}
in which the first matrix is a row and the last is a column. The range of the index shared by $A^{[k]}$ and $A^{[k+1]}$ is the bond dimension at bond $k$.

\subsection{Block structure from the abelian labels}
\label{sec:abelian}

At a given bond, expand the state in the determinants of the two blocks,
\begin{equation}
|\Psi\rangle=\sum_{l,r}C_{lr}\,|l\rangle|r\rangle .
\end{equation}
The reduced density matrix of the left block is $\rho=CC^\dagger$. Applying $\hat N$, $\hat S^z$ and $\hat g$ and comparing coefficients turns (P1) into
\begin{equation}
\begin{aligned}
(N_l+N_r-N_{\rm tot})\,C_{lr}&=0,\\
(M_l+M_r-M_{\rm tot})\,C_{lr}&=0,\\
\bigl[\chi_{\Gamma_l}(g)\chi_{\Gamma_r}(g)-\chi_{\Gamma_{\rm tot}}(g)\bigr]C_{lr}&=0
\quad\text{for all }g\in G .
\end{aligned}
\end{equation}
Hence $C_{lr}=0$ unless $q_l\oplus q_r=Q$. By Eq.~\eqref{eq:fusion} this condition fixes $q_r$ once $q_l$ is given, and conversely, so $C$ is a direct sum of blocks, one for each left label. A singular value decomposition of each block, with the zero singular values dropped, gives the Schmidt decomposition
\begin{equation}
|\Psi\rangle=\sum_a\sigma_a\,|a\rangle_k\,|\bar a\rangle_k,\qquad \sigma_a>0,\qquad \sum_a\sigma_a^2=1 .
\label{eq:schmidt}
\end{equation}
The left vectors $|a\rangle_k$ are orthonormal, as are the right vectors $|\bar a\rangle_k$, and the $\sigma_a^2$ are the nonzero eigenvalues of $\rho$. Each $|a\rangle_k$ comes from a single block and so has a definite label $q_a$, even when singular values of different blocks coincide.

The Schmidt vectors of neighbouring bonds are nested. Equation~\eqref{eq:schmidt} gives $|a\rangle_k=\sigma_a^{-1}\,{}_k\langle\bar a|\Psi\rangle$, a partial scalar product over orbitals $k+1,\dots,K$. Insert for $|\Psi\rangle$ its Schmidt decomposition at bond $k-1$. The partial product does not act on the left vectors $|b\rangle_{k-1}$, so the result is a combination of them with states of orbital $k$:
\begin{equation}
|a\rangle_k=\sum_{b,x}A^{[k]x}_{ba}\,|b\rangle_{k-1}|x\rangle,\qquad
A^{[k]x}_{ba}=\bigl({}_{k-1}\langle b|\langle x|\bigr)|a\rangle_k .
\label{eq:nest}
\end{equation}
At bond $0$ the single left vector is the vacuum, and at bond $K$ it is $|\Psi\rangle$. Iterating Eq.~\eqref{eq:nest} from $k=K$ down to $k=1$ therefore produces Eq.~\eqref{eq:mps}, and the orthonormality of the $|a\rangle_k$ gives
\begin{equation}
\sum_x A^{[k]x\dagger}A^{[k]x}=\mathbf 1 .
\label{eq:leftnorm}
\end{equation}
The element $A^{[k]x}_{ba}$ is the overlap of a state of label $q_b\oplus q_x$ with a state of label $q_a$. Since different labels imply orthogonality,
\begin{equation}
A^{[k]x}_{ba}=0\qquad\text{unless}\qquad q_b\oplus q_x=q_a .
\label{eq:selection}
\end{equation}

Conversely, let an MPS obey Eq.~\eqref{eq:selection}, with the label $(0,0,\Gamma_0)$ at bond $0$ and $Q$ at bond $K$. Along any nonvanishing product of tensor elements the labels accumulate to $q_{x_1}\oplus\dots\oplus q_{x_K}=Q$, so the state satisfies (P1). The replacements $A^{[k]x}\to A^{[k]x}X$ and $A^{[k+1]x}\to X^{-1}A^{[k+1]x}$, with $X$ invertible, leave the state unchanged, and an $X$ that mixes labels produces bond states without a definite label. Equation~\eqref{eq:selection} thus states that every state obeying (P1) has a gauge in which its tensors are block sparse.

Any MPS for $|\Psi\rangle$ writes $C$ as a product of two matrices whose inner dimension is the bond dimension. That dimension is therefore at least the rank of $C$, which is the number of terms in Eq.~\eqref{eq:schmidt}. The construction above attains this minimum at every bond.

\subsection{The block density matrix of a singlet}

Premise (P2) gives
\begin{equation}
0=\langle\Psi|\hat{\mathbf S}^2|\Psi\rangle=\sum_{\mu=x,y,z}\bigl\|\hat S^\mu|\Psi\rangle\bigr\|^2 ,
\end{equation}
so each component $\hat S^\mu=\hat S^\mu_L+\hat S^\mu_R$ annihilates the state. Let $J^\mu_L$ and $J^\mu_R$ be the Hermitian matrices of the block spins in any orthonormal bases of the two blocks. An operator on the left block multiplies $C$ from the left, and an operator on the right block multiplies it from the right by its transpose. The singlet condition and its adjoint are then
\begin{equation}
J^\mu_LC=-C\,(J^\mu_R)^{\mathsf T},\qquad
C^\dagger J^\mu_L=-(J^\mu_R)^{\mathsf T}C^\dagger ,
\label{eq:intertwine}
\end{equation}
where the second form uses that the transpose of a Hermitian matrix is Hermitian. Using the two forms in turn,
\begin{equation}
J^\mu_L\,CC^\dagger=-C\,(J^\mu_R)^{\mathsf T}C^\dagger=CC^\dagger J^\mu_L ,
\qquad\text{that is,}\qquad [\rho,J^\mu_L]=0 .
\label{eq:commute}
\end{equation}
Every eigenspace of $\rho$ is therefore invariant under the block spin and consists of complete multiplets. Premise (P2) cannot be dropped: the triplet $|{\uparrow}{\uparrow}\rangle$ of two orbitals has $\rho=|{\uparrow}\rangle\langle{\uparrow}|$, which does not commute with $J^x_L$.

Applying the first form of Eq.~\eqref{eq:intertwine} twice and summing over $\mu$ gives a relation between the squared spins,
\begin{equation}
\mathbf J_L^2\,C=C\,(\mathbf J_R^2)^{\mathsf T} .
\label{eq:casimir}
\end{equation}

\subsection{The multiplet Schmidt spectrum}

The block spin commutes with the particle number of the block and with the point-group operations. The left block therefore has an orthonormal basis $|\lambda S_LM_L\,i\rangle$, where $\lambda=(N_L,\Gamma_L)$ and $i$ counts the multiplets of equal $\lambda$ and $S_L$. By (P1), these states are paired with right states $|\bar\lambda S_RM_R\,j\rangle$ that have $\bar\lambda=(N_{\rm tot}-N_L,\Gamma_{\rm tot}\otimes\Gamma_L)$. In these bases Eq.~\eqref{eq:casimir} and the $z$ component of Eq.~\eqref{eq:intertwine} say that a nonzero coefficient requires $S_L(S_L+1)=S_R(S_R+1)$ and $M_L+M_R=0$. Since spins are not negative,
\begin{equation}
S_L=S_R\equiv S,\qquad M_L=-M_R\equiv M .
\end{equation}

Fix $\lambda$, $S$, $i$ and $j$, and call the remaining coefficients $c_M$. The component of $(\hat S^+_L+\hat S^+_R)|\Psi\rangle=0$ with left projection $M+1$ and right projection $-M$ receives one term from each block:
\begin{equation}
f(S,M)\,c_M+f(S,-M-1)\,c_{M+1}=0 .
\end{equation}
From Eq.~\eqref{eq:ladder}, $f(S,-M-1)=f(S,M)$, and this factor is nonzero for $-S\le M<S$. Hence $c_{M+1}=-c_M$, and all $2S+1$ coefficients are fixed by a single number:
\begin{equation}
c_M=\frac{(-1)^{S-M}}{\sqrt{2S+1}}\;B^{\lambda S}_{ij},\qquad B^{\lambda S}_{ij}\equiv\sqrt{2S+1}\,c_S .
\label{eq:reducedB}
\end{equation}
The square root is chosen so that $\sum_M|c_M|^2=|B^{\lambda S}_{ij}|^2$.

Now take the singular value decomposition of each reduced matrix, $B^{\lambda S}_{ij}=\sum_\alpha\sqrt{w_\alpha}\,u_{i\alpha}v_{j\alpha}$, with $w_\alpha>0$ and orthonormal columns in $u$ and in $v$. The index $\alpha$ is understood to carry its sector $(\lambda_\alpha,S_\alpha)$. Define
\begin{equation}
|\alpha,M\rangle=\sum_iu_{i\alpha}|\lambda SM\,i\rangle,\qquad
|\bar\alpha,M\rangle=\sum_jv_{j\alpha}|\bar\lambda SM\,j\rangle .
\end{equation}
The coefficients do not depend on $M$, so these vectors again form multiplets obeying Eq.~\eqref{eq:ladder}. The state becomes
\begin{equation}
|\Psi\rangle=\sum_\alpha\sqrt{w_\alpha}\sum_{M=-S_\alpha}^{S_\alpha}
\frac{(-1)^{S_\alpha-M}}{\sqrt{2S_\alpha+1}}\,|\alpha,M\rangle|\bar\alpha,-M\rangle ,
\qquad\sum_\alpha w_\alpha=1 .
\label{eq:multiplet}
\end{equation}
When the signs are absorbed into the right vectors, this is a Schmidt decomposition of the form \eqref{eq:schmidt} with $a=(\alpha,M)$ and
\begin{equation}
\sigma_{\alpha M}=\sigma_\alpha=\sqrt{\frac{w_\alpha}{2S_\alpha+1}},\qquad M=-S_\alpha,\dots,S_\alpha .
\label{eq:sigma}
\end{equation}
A multiplet of weight $w_\alpha$ thus contributes $2S_\alpha+1$ equal Schmidt values, and its partner in the right block has the same spin. Inserting Eq.~\eqref{eq:sigma} into the entanglement entropy, defined with the natural logarithm, separates it into two non-negative parts:
\begin{equation}
S_{\rm vN}=-\sum_a\sigma_a^2\ln\sigma_a^2
=-\sum_\alpha w_\alpha\ln w_\alpha+\sum_\alpha w_\alpha\ln(2S_\alpha+1).
\label{eq:entropy}
\end{equation}

\subsection{Wigner--Eckart factorisation and the count of states}

Use the multiplet Schmidt vectors in Eq.~\eqref{eq:nest} at every bond, writing $b=(\beta,M')$ and $a=(\alpha,M)$. Write the orbital state as $x=(\tau,m)$, where $\tau=0,1,2$ is the occupation, $s_\tau=0,\frac12,0$ the corresponding spin and $m$ its projection. Coupling the multiplet $\beta$ to the orbital gives states of the enlarged block,
\begin{equation}
|\beta\tau;S,M\rangle=\sum_{M',m}\langle S_\beta M';s_\tau m|SM\rangle\,|\beta,M'\rangle_{k-1}|\tau,m\rangle .
\label{eq:coupled}
\end{equation}
Such a state is orthogonal to $|\alpha,M\rangle_k$ unless its spin and projection are $S_\alpha$ and $M$, because both are eigenvectors of $\hat{\mathbf S}_L^2$ and $\hat S_L^z$ for the enlarged block. Call the remaining overlap $O_M=\langle\beta\tau;S_\alpha,M|\alpha,M\rangle$. Letting $\hat S_L^+$ act first to the right and then to the left gives
\begin{equation}
\langle\beta\tau;S_\alpha,M+1|\hat S_L^+|\alpha,M\rangle=f(S_\alpha,M)\,O_{M+1}=f(S_\alpha,M)\,O_M .
\end{equation}
The overlap is therefore independent of $M$; denote it by $\tilde A^{[k]\tau}_{\beta\alpha}$. The Clebsch--Gordan coefficients form a real orthogonal matrix, so Eq.~\eqref{eq:coupled} is inverted with the same coefficients. Substitution into Eq.~\eqref{eq:nest} gives the Wigner--Eckart form
\begin{equation}
A^{[k](\tau,m)}_{(\beta,M')(\alpha,M)}=\tilde A^{[k]\tau}_{\beta\alpha}\;\langle S_\beta M';s_\tau m|S_\alpha M\rangle .
\label{eq:WE}
\end{equation}
The reduced element vanishes unless $N_\alpha=N_\beta+\tau$ and one of two conditions holds. For $\tau=0$ or $2$, the condition is $\Gamma_\alpha=\Gamma_\beta$ and $S_\alpha=S_\beta$. For $\tau=1$, it is $\Gamma_\alpha=\Gamma_\beta\otimes\Gamma_k$ and $S_\alpha=S_\beta\pm\frac12$. The rule $M=M'+m$ is contained in the Clebsch--Gordan coefficient.

Insert Eq.~\eqref{eq:WE} into Eq.~\eqref{eq:leftnorm} and sum over $M'$ and $m$ by the orthogonality of these coefficients. For $\alpha$ and $\alpha'$ in the same sector the result is
\begin{equation}
\sum_{\beta,\tau}\bigl(\tilde A^{[k]\tau}_{\beta\alpha}\bigr)^*\tilde A^{[k]\tau}_{\beta\alpha'}=\delta_{\alpha\alpha'} .
\end{equation}
Conversely, Eq.~\eqref{eq:WE} with arbitrary reduced elements obeying the rules above maps multiplets at bond $k-1$ to multiplets at bond $k$. By induction from the vacuum, any nonzero MPS of this form that ends in a single multiplet of spin zero is a singlet.

Let $D_S$ be the number of Schmidt multiplets of spin $S$ at a bond, summed over $\lambda$. The reduced index $\alpha$ and the ordinary index $(\alpha,M)$ take, respectively,
\begin{equation}
D=\sum_SD_S\qquad\text{and}\qquad D_{\rm ord}=\sum_S(2S+1)\,D_S
\label{eq:count}
\end{equation}
values. Equation~\eqref{eq:WE} expands the reduced MPS into an ordinary one of bond dimension $D_{\rm ord}$. By Eq.~\eqref{eq:multiplet}, $D_{\rm ord}$ is also the rank of $C$, so no ordinary MPS with the same orbital order represents the state with a smaller dimension at this bond. In this sense $D$ reduced states are equivalent to $D_{\rm ord}$ ordinary ones.

The sizes of the reduced matrices follow from counting determinants. A block of $p$ orbitals has $\binom{p}{N/2+M}\binom{p}{N/2-M}$ determinants with $N$ electrons and projection $M$. For $M\ge0$, each multiplet with $S\ge M$ contributes one state to this number. The number of multiplets of spin $S$, summed over $\Gamma$, is thus the difference between the counts at $M=S$ and $M=S+1$:
\begin{equation}
\nu(p,N,S)=\binom{p}{\frac N2+S}\binom{p}{\frac N2-S}-\binom{p}{\frac N2+S+1}\binom{p}{\frac N2-S-1}.
\label{eq:nu}
\end{equation}
Here a binomial coefficient is zero when its lower entry lies outside $0,\dots,p$.

\subsection{Truncation at one bond}

Each term $\alpha$ of Eq.~\eqref{eq:multiplet} is itself a singlet with label $Q$. Keeping a set of complete multiplets therefore gives a singlet of squared norm $W=\sum_{\rm kept}w_\alpha$, at squared distance $1-W$ from $|\Psi\rangle$. By Eq.~\eqref{eq:reducedB}, the squared distance between two singlets of label $Q$ is the sum of the squared Frobenius distances between their reduced matrices. The Eckart--Young theorem, applied to each $B^{\lambda S}$, then shows that the nearest such singlet with a prescribed number of multiplets keeps those of largest $w_\alpha$.

Suppose instead that a single term $(\alpha,M)$ of one further multiplet is kept as well. The operator
\begin{equation}
\hat{\mathbf S}^2=\hat{\mathbf S}_L^2+\hat{\mathbf S}_R^2+2\hat S_L^z\hat S_R^z+\hat S_L^+\hat S_R^-+\hat S_L^-\hat S_R^+
\end{equation}
annihilates the complete multiplets, and its last two terms have zero expectation value in $|\alpha,M\rangle|\bar\alpha,-M\rangle$. After normalisation,
\begin{equation}
\langle\hat{\mathbf S}^2\rangle=\frac{2\sigma_\alpha^2\,\bigl[S_\alpha(S_\alpha+1)-M^2\bigr]}{W+\sigma_\alpha^2}.
\end{equation}
This is positive for $S_\alpha>0$, so the truncated state is then no longer a singlet.

\subsection{Illustration: an H$_4$ chain cut at the centre}

Model a linear chain of four equally spaced hydrogen atoms by one orthonormal, axially symmetric orbital per atom, ordered along the chain, with the Hamiltonian
\begin{equation}
\begin{aligned}
\hat H={}&-t\sum_{k=1}^{3}\sum_{\eta=\uparrow,\downarrow}\bigl(a^\dagger_{k\eta}a_{k+1,\eta}+a^\dagger_{k+1,\eta}a_{k\eta}\bigr)
+U\sum_{k=1}^4\hat n_{k\uparrow}\hat n_{k\downarrow}\\
&+\sum_{k<k'}V_{k'-k}\,(\hat n_k-1)(\hat n_{k'}-1),\qquad
V_j=\frac{U}{\sqrt{1+(4\pi\varepsilon_0Ujd/e^2)^2}} ,
\end{aligned}
\end{equation}
where $\hat n_k=\hat n_{k\uparrow}+\hat n_{k\downarrow}$. The assumed parameters are a spacing $d=1.5$~\AA, a hopping energy $t=3$~eV and an on-site repulsion $U=15$~eV; all numbers below belong to this model. They give $V_1=8.09$~eV, $V_2=4.57$~eV and $V_3=3.13$~eV. Take for $G$ the group $C_{2v}$ that leaves every atom in place, so that all orbitals and all block states belong to $\Gamma_0$.

Diagonalisation in the 36 determinants with $N_{\rm tot}=4$ and $M_{\rm tot}=0$, with no condition on the total spin, gives a lowest eigenvalue of $-7.940$~eV, which lies $2.269$~eV below the next. Its eigenvector is annihilated by $\hat S^+$ and has $M_{\rm tot}=0$, so it satisfies (P2).

At the central bond each block has two orbitals. Equation~\eqref{eq:nu} gives one singlet each for $N_L=0$ and $4$, two doublets each for $N_L=1$ and $3$, and three singlets and one triplet for $N_L=2$. The reduced matrices therefore hold $1+1+4+4+9+1=20$ coefficients, equal to the number $\nu(4,4,0)$ of singlets of the whole chain. Table~\ref{tab:h4} lists the weights obtained from them. All ten are nonzero, so $D_0=5$, $D_{1/2}=4$ and $D_1=1$, and Eq.~\eqref{eq:count} gives
\begin{equation}
D=10,\qquad D_{\rm ord}=5+2\cdot4+3\cdot1=16 .
\end{equation}

\begin{table}[ht]
\centering
\caption{Multiplet weights $w_\alpha$ and Schmidt values $\sigma_\alpha$ of the model H$_4$ singlet at the central bond.}
\label{tab:h4}
\begin{tabular}{ccccc}
\hline
$N_L$ & $S_\alpha$ & $w_\alpha$ & $\sigma_\alpha$ & $2S_\alpha+1$\\
\hline
0 & 0 & $0.00004947$ & $0.007033$ & 1\\
1 & $1/2$ & $0.04761313$ & $0.154294$ & 2\\
1 & $1/2$ & $0.00014858$ & $0.008619$ & 2\\
2 & 0 & $0.87718382$ & $0.936581$ & 1\\
2 & 0 & $0.00111802$ & $0.033437$ & 1\\
2 & 0 & $0.00001349$ & $0.003672$ & 1\\
2 & 1 & $0.02606232$ & $0.093206$ & 3\\
3 & $1/2$ & $0.04761313$ & $0.154294$ & 2\\
3 & $1/2$ & $0.00014858$ & $0.008619$ & 2\\
4 & 0 & $0.00004947$ & $0.007033$ & 1\\
\hline
\end{tabular}
\end{table}

The equality of the rows for $N_L$ and $4-N_L$ follows from the reflection $k\to5-k$, which exchanges the blocks. It commutes with $\hat H$ and with the total spin, and it maps the nondegenerate ground state to itself up to a sign. The left and right blocks thus have the same weights in the sector with given particle number and spin, while Eq.~\eqref{eq:multiplet} pairs $N_L$ on the left with $4-N_L$ on the right.

The triplet degeneracy appears in the determinant basis as follows. For $N_L=2$, the blocks of $C$ with $M=1$ and $M=-1$ are single numbers, each of modulus $0.093206$. The $4\times4$ block with $M=0$ has the singular values $0.936581$, $0.093206$, $0.033437$ and $0.003672$. One of these completes the triplet, and the other three are the singlets of Table~\ref{tab:h4}. The sixteen eigenvalues of $\rho$ give $S_{\rm vN}=0.6061$, and the two parts of Eq.~\eqref{eq:entropy} are $0.5113$ and $0.0948$.

Equation~\eqref{eq:WE} can be followed on orbital 3. Take for $\beta$ the triplet at bond 2, and for $\alpha$ the single doublet at bond 3, which has $N_L=3$. Its member with $M=\frac12$ is the normalised projection of $|\Psi\rangle$ on $x_4={\downarrow}$, with the phase chosen to make the first of the following elements positive. The ordinary tensor elements for $(M',m)=(1,-\frac12)$ and $(0,\frac12)$ are $0.15128$ and $-0.10697$. Division by their Clebsch--Gordan coefficients, $\sqrt{2/3}$ and $-\sqrt{1/3}$, gives the same reduced element $\tilde A=0.18528$ in both cases.

The four multiplets of largest weight at the central bond are the leading singlet with $N_L=2$, the leading doublets with $N_L=1$ and $N_L=3$, and the triplet. Keeping them gives a singlet with discarded weight $1-W=0.00153$, in which $D=4$ reduced states represent $D_{\rm ord}=1+2+2+3=8$ ordinary ones.